# Elastic dipoles from residual stress and from Kanzaki forces: a program that tests the result

```python
# RESULT UNDER TEST
# In a harmonic Bravais host, the residual stress of a relaxed defect in a fixed
# cell gives the same elastic dipole P as the first moment of Kanzaki forces:
#     P_ab = -dE/d(strain_ab) = -V * stress_ab = sym sum_i R_ia f_ib,  f = Phi u
# R: perfect-lattice sites, u: relaxed displacements, Phi: host force constants.
# With internal strain, R must be replaced by the full response of the perfect
# crystal to strain.  Units: nm, eV.  Tensile stress is positive.
import itertools
import numpy as np
import mpmath as mp
from scipy import sparse, constants

A_LAT = 0.408      # fcc lattice constant, nm (rough gold value)
K_BOND = 100.0     # nearest-neighbour spring, eV/nm^2
G_MANY = 10.0      # many-neighbour stiffness, eV/nm^2
W_REP = 0.20       # extra solute-host repulsion at the host bond length, eV
RANGE = 0.04       # decay length of that repulsion, nm
ALPHA = 17.0       # bond anharmonicity, 1/nm (used only for the nonlinear host)
TEMP = 400.0       # temperature of use, K
GPA = constants.e * 1e18                      # 1 eV/nm^3 in GPa
KT = constants.k * TEMP / constants.e         # eV
D_NN = A_LAT / np.sqrt(2)
FCC = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
PAIRS = [(0, 0), (1, 1), (2, 2), (0, 1), (0, 2), (1, 2)]


class Crystal:
    """Periodic cubic supercell with bonds in the given neighbour shells."""

    def __init__(self, a, basis, cells, shells, many):
        corners = np.array(list(itertools.product(range(cells), repeat=3)))
        self.sites = a * (corners[:, None, :] + basis[None]).reshape(-1, 3)
        self.box, self.many = a * cells, many
        self.volume = self.box**3
        n = len(self.sites)
        sep = self.wrap(self.sites[None] - self.sites[:, None])
        dist = np.linalg.norm(sep, axis=2)
        first, second, stiff = [], [], []
        for length, k in shells:
            i, j = np.nonzero(np.triu(np.abs(dist - length) < 1e-6))
            first.append(i)
            second.append(j)
            stiff.append(np.full(len(i), k))
        self.i, self.j = np.concatenate(first), np.concatenate(second)
        self.k = np.concatenate(stiff)
        self.bond = sep[self.i, self.j]
        self.length = np.linalg.norm(self.bond, axis=1)
        self.axis = self.bond / self.length[:, None]
        nb = len(self.i)
        rows = np.arange(nb)
        ones = np.ones(nb)
        head = sparse.csr_matrix((ones, (rows, self.j)), shape=(nb, n))
        tail = sparse.csr_matrix((ones, (rows, self.i)), shape=(nb, n))
        self.touch = (head + tail).tocsr()
        self.diff = sparse.kron(head - tail, sparse.eye(3), format="csr")
        self.pin = np.kron(np.ones((n, n)), np.eye(3)) * (100.0 / n)

    def wrap(self, x):
        return x - self.box * np.round(x / self.box)

    def project(self, axis):
        """Matrix from atomic displacements to bond elongations along axis."""
        nb = len(axis)
        m = sparse.csr_matrix((axis.ravel(), np.arange(3 * nb),
                               np.arange(0, 3 * nb + 1, 3)), shape=(nb, 3 * nb))
        return (m @ self.diff).tocsr()


def evaluate(c, bond, extra, anharmonic=False, derivatives=True):
    """Total energy (and gradient, Hessian) for the current bond vectors."""
    length = np.linalg.norm(bond, axis=1)
    unit = bond / length[:, None]
    if anharmonic:
        x = length - c.length
        stretch = -np.expm1(-ALPHA * x) / ALPHA
        slope = np.exp(-ALPHA * x)
        curve, axis = -ALPHA * slope, unit
    else:
        stretch = ((bond - c.bond) * c.axis).sum(axis=1)
        slope, curve, axis = np.ones(len(bond)), np.zeros(len(bond)), c.axis
    crowd = c.touch.T @ stretch
    push = extra * np.exp(-(length - c.length) / RANGE)
    energy = (0.5 * np.sum(c.k * stretch**2) + 0.5 * c.many * np.sum(crowd**2)
              + np.sum(push))
    if not derivatives:
        return energy
    pull = c.k * stretch + c.many * (c.touch @ crowd)
    t_host, t_def = pull * slope, -push / RANGE
    vec = t_host[:, None] * axis + t_def[:, None] * unit
    gradient = c.diff.T @ vec.ravel()
    jh, jw = c.project(axis), c.project(unit)
    spread = c.touch.T @ sparse.diags(slope) @ jh
    side = (t_def + (t_host if anharmonic else 0.0)) / length
    hess = (jh.T @ sparse.diags(c.k * slope**2 + pull * curve) @ jh
            + c.many * (spread.T @ spread)
            + jw.T @ sparse.diags(push / RANGE**2 - side) @ jw
            + c.diff.T @ sparse.diags(np.repeat(side, 3)) @ c.diff)
    return energy, gradient, hess.toarray()


def relax(c, extra, anharmonic=False, strain=None):
    """Newton relaxation in a fixed cell; returns displacements, bonds, Hessian."""
    strain = np.zeros((3, 3)) if strain is None else strain
    base = c.bond @ (np.eye(3) + strain).T
    u = np.zeros(3 * len(c.sites))
    for _ in range(40):
        bond = base + (c.diff @ u).reshape(-1, 3)
        _, grad, hess = evaluate(c, bond, extra, anharmonic)
        if np.max(np.abs(grad)) < 1e-9:
            return u.reshape(-1, 3), bond, hess
        u = u - np.linalg.solve(hess + c.pin, grad)
    raise RuntimeError("relaxation did not converge")


def unit_strain(a, b, h):
    e = np.zeros((3, 3))
    e[a, b] += h / 2
    e[b, a] += h / 2
    return e


def dipole_from_stress(c, bond, extra, anharmonic=False, h=1e-5):
    """-dE/dstrain by central differences, all atoms carried with the cell."""
    p = np.zeros((3, 3))
    for a, b in PAIRS:
        e = unit_strain(a, b, h)
        up = evaluate(c, bond @ (np.eye(3) + e), extra, anharmonic, False)
        dn = evaluate(c, bond @ (np.eye(3) - e), extra, anharmonic, False)
        p[a, b] = p[b, a] = -(up - dn) / (2 * h)
    return p


def moment(x, f):
    m = x.T @ f
    return (m + m.T) / 2


def host_hessian(c):
    return evaluate(c, c.bond, np.zeros(len(c.bond)))[2]


def solute_pair(cells):
    """fcc supercell with two adjacent oversize solutes."""
    c = Crystal(A_LAT, FCC, cells, [(D_NN, K_BOND)], G_MANY)
    spots = A_LAT * np.array([[0, 0, 0], [.5, .5, 0]])
    is_sol = np.zeros(len(c.sites))
    for s in spots:
        is_sol[np.argmin(np.linalg.norm(c.wrap(c.sites - s), axis=1))] = 1
    extra = W_REP * (is_sol[c.i] + is_sol[c.j])
    x = c.wrap(c.sites - spots.mean(axis=0))
    return c, extra, x


print("INPUT (round values, roughly gold)")
print(f"lattice constant {A_LAT} nm, bond length {D_NN:.4f} nm")
print(f"K = {K_BOND} eV/nm^2, g = {G_MANY} eV/nm^2")
print(f"solute repulsion {W_REP} eV, decay length {RANGE} nm")

# Elastic constants: energy curvature against closed formulas.
c2 = Crystal(A_LAT, FCC, 2, [(D_NN, K_BOND)], G_MANY)
none2 = np.zeros(len(c2.bond))


def stiffness(e, h=1e-4):
    total = sum(evaluate(c2, c2.bond @ (np.eye(3) + s * h * e), none2, False, False)
                for s in (1, -1))
    return total / h**2 / c2.volume


c11 = stiffness(unit_strain(0, 0, 1.0))
c44 = stiffness(unit_strain(0, 1, 1.0))
bulk = stiffness(np.eye(3)) / 9
c12 = (3 * bulk - c11) / 2
assert np.allclose([c11, c12, c44],
                   [(2 * K_BOND + 32 * G_MANY) / A_LAT,
                    (K_BOND + 32 * G_MANY) / A_LAT, K_BOND / A_LAT], rtol=1e-6)
print(f"C11 {c11*GPA:.1f}, C12 {c12*GPA:.1f}, C44 {c44*GPA:.1f}, B {bulk*GPA:.1f} GPa")

# The harmonic force constants are the true curvature of the nonlinear host.
rng = np.random.default_rng(1)
v = rng.normal(size=3 * len(c2.sites))
dv = (c2.diff @ v).reshape(-1, 3)
step = 1e-5
curv = sum(evaluate(c2, c2.bond + s * step * dv, none2, True, False)
           for s in (1, -1)) / step**2
assert abs(curv / (v @ host_hessian(c2) @ v) - 1) < 1e-5

# Main test in three cell sizes.
print("DIPOLE in eV: xx, zz, xy (stress | moment)")
saved = {}
for cells in (3, 4, 5):
    c, extra, x = solute_pair(cells)
    u, bond, _ = relax(c, extra)
    f = (host_hessian(c) @ u.ravel()).reshape(-1, 3)
    p_stress, p_mom = dipole_from_stress(c, bond, extra), moment(x, f)
    assert np.allclose(p_stress, p_mom, atol=1e-6)
    assert np.max(np.abs(f.sum(axis=0))) < 1e-7
    # The forces must be those of the defect energy alone, hence local.
    r = np.linalg.norm(bond, axis=1)
    size = extra / RANGE * np.exp(-(r - c.length) / RANGE) / r
    direct = np.zeros_like(f)
    np.add.at(direct, c.j, size[:, None] * bond)
    np.add.at(direct, c.i, -size[:, None] * bond)
    assert np.allclose(f, direct, atol=1e-7)
    saved[cells] = (c, extra, x, u, bond, f, p_stress)
    s, m = p_stress, p_mom
    print(f"{len(c.sites)} atoms: {s[0,0]:.5f} {s[2,2]:.5f} {s[0,1]:.5f} | "
          f"{m[0,0]:.5f} {m[2,2]:.5f} {m[0,1]:.5f}")

c, extra, x, u, bond, f, p = saved[4]
print("DETAILS for the 256-atom cell")
sig = -p / c.volume * GPA
print(f"cell volume {c.volume:.4f} nm^3")
print(f"stress xx {sig[0,0]:.4f}, zz {sig[2,2]:.4f}, xy {sig[0,1]:.4f} GPa")
active = np.linalg.norm(f, axis=1) > 1e-6
stretch_max = np.max((np.linalg.norm(bond, axis=1) / c.length - 1)[extra > 0])
print(f"bonds with extra repulsion {np.sum(extra > 0)}, atoms with force {active.sum()}")
print(f"largest stretch of a solute bond {100*stretch_max:.2f} %")

# Forces by symmetry class, axes p = [110], q = [1-10], z = [001].
rot = np.array([[1, 1, 0], [1, -1, 0], [0, 0, np.sqrt(2)]]) / np.sqrt(2)
xr, fr = x @ rot.T, f @ rot.T
print("count | site p q z (nm) | force p q z (eV/nm)")
table = np.zeros(3)
counted = 0
for n in np.nonzero(active & np.all(xr > -1e-6, axis=1))[0]:
    mult = 2 ** int(np.sum(np.abs(xr[n]) > 1e-6))
    counted += mult
    table += mult * xr[n] * fr[n]
    pos, frc = np.round(xr[n], 4) + 0.0, np.round(fr[n], 4) + 0.0
    print(f"{mult} | {pos[0]:.4f} {pos[1]:.4f} {pos[2]:.4f} | "
          f"{frc[0]:.4f} {frc[1]:.4f} {frc[2]:.4f}")
assert counted == active.sum()
assert np.allclose(table, np.diag(rot @ p @ rot.T), atol=1e-6)
print(f"sum over classes: pp {table[0]:.4f}, qq {table[1]:.4f}, zz {table[2]:.4f} eV")

# Relaxed positions in place of perfect sites give a different, wrong tensor.
p_wrong = moment(x + u, f)
assert np.max(np.abs(p_wrong - p)) > 1e-3
print(f"moment at relaxed positions: xx {p_wrong[0,0]:.4f}, zz {p_wrong[2,2]:.4f}, "
      f"xy {p_wrong[0,1]:.4f} eV")

# The cell strain predicted from P must remove nearly all the stress.
mean = np.trace(p) / 3
eps = np.diag((np.diag(p) - mean) / (c11 - c12) + mean / (3 * bulk))
eps = (eps + (p - np.diag(np.diag(p))) / (2 * c44)) / c.volume
_, bond_s, _ = relax(c, extra, strain=eps)
left = np.linalg.norm(dipole_from_stress(c, bond_s, extra)) / np.linalg.norm(p)
assert left < 0.05
dvol = np.trace(p) / (3 * bulk)
print(f"stress-free strain xx {eps[0,0]:.3e}, zz {eps[2,2]:.3e}, xy {eps[0,1]:.3e}")
print(f"stress left after that strain {100*left:.2f} %")
print(f"relaxation volume {dvol:.5f} nm^3 = {dvol/(A_LAT**3/4):.3f} atomic volumes")

# Host with internal strain: diamond structure, one repulsive bond.
a_dia = 0.5
dia = np.vstack([FCC, FCC + 0.25])
cd = Crystal(a_dia, dia, 2, [(a_dia * np.sqrt(3) / 4, 100.0),
                             (a_dia / np.sqrt(2), 20.0)], 0.0)
ex = np.zeros(len(cd.bond))
ex[0] = W_REP
xd = cd.wrap(cd.sites - cd.sites[cd.i[0]] - cd.bond[0] / 2)
ud, bd, _ = relax(cd, ex)
fd = (host_hessian(cd) @ ud.ravel()).reshape(-1, 3)
pd_stress, pd_naive = dipole_from_stress(cd, bd, ex), moment(xd, fd)
pd_full = np.zeros((3, 3))
for a, b in PAIRS:
    e = unit_strain(a, b, 1e-3)
    inner, _, _ = relax(cd, 0 * ex, strain=e)
    pd_full[a, b] = pd_full[b, a] = np.sum(fd * (xd @ e + inner)) / 1e-3
assert np.allclose(pd_stress, pd_full, atol=1e-6)
assert np.max(np.abs(pd_stress - pd_naive)) > 1e-2
print("DIAMOND-STRUCTURE MODEL (a 0.5 nm, springs 100 and 20 eV/nm^2)")
for name, t in (("residual stress", pd_stress), ("plain moment", pd_naive),
                ("moment with full response", pd_full)):
    print(f"{name}: xx {t[0,0]:.5f}, |xy| {abs(t[0,1]):.5f} eV")

# Neglected effect 1: anharmonic host.
print("NEGLECTED EFFECTS")
well = lambda vol: (3 * K_BOND + 72 * G_MANY) * (
    (1 - mp.exp(-ALPHA * D_NN * (mp.cbrt(vol) - 1))) / ALPHA)**2
b_prime = float(-(1 + mp.diff(well, 1, 3) / mp.diff(well, 1, 2)))
assert abs(b_prime - (1 + ALPHA * D_NN)) < 1e-4
print(f"anharmonicity {ALPHA} 1/nm, pressure derivative of B {b_prime:.2f}")


def anharmonic_pair(cells, strength):
    c, extra, x = solute_pair(cells)
    u, bond, _ = relax(c, strength * extra, True)
    f = (host_hessian(c) @ u.ravel()).reshape(-1, 3)
    return dipole_from_stress(c, bond, strength * extra, True), moment(x, f)


pa, ma = anharmonic_pair(4, 1.0)
print(f"anharmonic host, stress: xx {pa[0,0]:.3f}, zz {pa[2,2]:.3f}, xy {pa[0,1]:.3f} eV")
print(f"anharmonic host, moment: xx {ma[0,0]:.3f}, zz {ma[2,2]:.3f}, xy {ma[0,1]:.3f} eV")
gaps = []
for strength in (0.02, 0.01):
    ps, ms = anharmonic_pair(3, strength)
    gaps.append(np.linalg.norm(ps - ms))
ratio = gaps[0] / gaps[1]
assert abs(ratio - 4) < 0.4
print(f"stress-moment gap when the defect strength doubles: x {ratio:.3f}")

# Neglected effect 2: classical quasi-harmonic vibrational free energy at the use
# temperature, in the 108-atom cell and without thermal expansion of the host.
c3, extra3, _ = solute_pair(3)


def vibration(eta):
    """Free energy of defect cell minus perfect cell, up to a constant."""
    logs = []
    for ex3 in (extra3, 0 * extra3):
        _, _, hess = relax(c3, ex3, True, eta * np.eye(3))
        sign, logdet = np.linalg.slogdet(hess + c3.pin)
        assert sign > 0
        logs.append(logdet)
    return 0.5 * KT * (logs[0] - logs[1])


p_vib = -(vibration(1e-3) - vibration(-1e-3)) / (2e-3) / 3
print(f"vibrational part of tr P/3 at {TEMP:.0f} K: {p_vib:.3f} eV")
print(f"static tr P/3: harmonic {mean:.3f}, anharmonic {np.trace(pa)/3:.3f} eV")
print("success")
```

It prints:

```
INPUT (round values, roughly gold)
lattice constant 0.408 nm, bond length 0.2885 nm
K = 100.0 eV/nm^2, g = 10.0 eV/nm^2
solute repulsion 0.2 eV, decay length 0.04 nm
C11 204.2, C12 164.9, C44 39.3, B 178.0 GPa
DIPOLE in eV: xx, zz, xy (stress | moment)
108 atoms: 9.65860 9.49257 -0.03805 | 9.65860 9.49257 -0.03805
256 atoms: 9.61284 9.44956 -0.04371 | 9.61284 9.44956 -0.04371
500 atoms: 9.59736 9.43447 -0.04462 | 9.59736 9.43447 -0.04462
DETAILS for the 256-atom cell
cell volume 4.3467 nm^3
stress xx -0.3543, zz -0.3483, xy 0.0016 GPa
bonds with extra repulsion 23, atoms with force 20
largest stretch of a solute bond 3.85 %
count | site p q z (nm) | force p q z (eV/nm)
4 | 0.0000 0.1442 0.2040 | 0.0000 3.8056 5.3675
2 | 0.1442 0.0000 0.0000 | 2.6597 0.0000 0.0000
4 | 0.1442 0.2885 0.0000 | -0.0731 4.2680 0.0000
8 | 0.2885 0.1442 0.2040 | 2.1415 2.1971 3.1064
2 | 0.4327 0.0000 0.0000 | 4.5076 0.0000 0.0000
sum over classes: pp 9.5691, qq 9.6566, zz 9.4496 eV
moment at relaxed positions: xx 9.8314, zz 9.7541, xy -0.0916 eV
stress-free strain xx 7.108e-04, zz 5.575e-04, xy -2.051e-05
stress left after that strain 0.40 %
relaxation volume 0.00860 nm^3 = 0.507 atomic volumes
DIAMOND-STRUCTURE MODEL (a 0.5 nm, springs 100 and 20 eV/nm^2)
residual stress: xx 0.21868, |xy| 0.00000 eV
plain moment: xx 0.21868, |xy| 0.21868 eV
moment with full response: xx 0.21868, |xy| 0.00000 eV
NEGLECTED EFFECTS
anharmonicity 17.0 1/nm, pressure derivative of B 5.90
anharmonic host, stress: xx 12.035, zz 11.925, xy -0.312 eV
anharmonic host, moment: xx 11.925, zz 11.812, xy -0.305 eV
stress-moment gap when the defect strength doubles: x 3.979
vibrational part of tr P/3 at 400 K: -0.585 eV
static tr P/3: harmonic 9.558, anharmonic 11.999 eV
success
```
